# Drift-Induced Spin-Orbit Field with Equal Rashba and Dresselhaus Couplings: test program

```python
# RESULT UNDER TEST
# In a (001) zinc-blende quantum well, with x along [100] and y along [010],
#   H_so = alpha*(ky*sx - kx*sy) + beta*(kx*sx - ky*sy) = w(k).sigma .
# For alpha = beta the drift-averaged spin-orbit field is zero for current
# along [1-10] and largest along [110], with spin splitting 4*alpha*k_drift.
# Symbols: alpha Rashba, beta linear Dresselhaus coupling (meV nm),
# gamma cubic Dresselhaus coupling (meV nm^3), k wavevector (1/nm),
# k_drift = mass*mobility*E/hbar, field B from (g*mu_B/2) B.sigma = <w>.sigma.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import expit

MEV = 1e-3 * const.e
SX = np.array([[0, 1], [1, 0]], complex)
SY = np.array([[0, -1j], [1j, 0]], complex)


def spin_hamiltonian(kx, ky, alpha, beta, gamma=0.0):
    """Spin-orbit matrix in meV for scalar or array wavevectors."""
    kx = np.asarray(kx, float)[..., None, None]
    ky = np.asarray(ky, float)[..., None, None]
    linear = alpha * (ky * SX - kx * SY) + beta * (kx * SX - ky * SY)
    return linear - gamma * (kx * ky**2 * SX - ky * kx**2 * SY)


def so_vector(kx, ky, alpha, beta, gamma=0.0):
    """In-plane vector w, read from the matrix by traces."""
    h = spin_hamiltonian(kx, ky, alpha, beta, gamma)
    return np.array([np.einsum('...ab,ba->...', h, s).real / 2
                     for s in (SX, SY)])


def splitting(kx, ky, alpha, beta):
    """Spin splitting by diagonalization."""
    levels = np.linalg.eigvalsh(spin_hamiltonian(kx, ky, alpha, beta))
    return levels[..., 1] - levels[..., 0]


def splitting_formula(k, angle, alpha, beta):
    return 2 * k * np.sqrt(alpha**2 + beta**2
                           + 2 * alpha * beta * np.sin(2 * angle))


def mean_energy(mu, kt):
    """Mean kinetic energy of a 2D Fermi gas (constant density of states)."""
    top = mu + 40 * kt
    opts = dict(points=[mu], limit=300, epsabs=1e-12, epsrel=1e-11)
    num = quad(lambda e: e * expit((mu - e) / kt), 0, top, **opts)[0]
    den = quad(lambda e: expit((mu - e) / kt), 0, top, **opts)[0]
    return num / den


def mean_vector_cubic(kd, alpha, beta, gamma, k2):
    """Derived drift average of w over all electrons, cubic term included.

    k2 = <k^2> at rest, for an isotropic rest distribution. The factor 6
    belongs to the steady state with a single relaxation time.
    """
    b = beta - gamma * k2 / 2
    x, y = kd
    return np.array([alpha * y + b * x - 6 * gamma * x * y**2,
                     -alpha * x - b * y + 6 * gamma * y * x**2])


# ---------------- model parameters of the worked example ----------------
mass_ratio, g_factor = 0.067, -0.4
alpha = beta = 0.3              # meV nm
density_cm2 = 2e11
mobility_cm2 = 1e5
width = 15.0                    # nm
temperature = 4.0               # K
e_field_vcm = 1.0
energy_time = 1e-9              # s, rough assumed energy-relaxation time
gap = 1500.0                    # meV, rough band gap for nonparabolicity

mass = mass_ratio * const.m_e
hbar2_m = const.hbar**2 / mass / MEV * 1e18       # meV nm^2
k_fermi = np.sqrt(2 * np.pi * density_cm2 * 1e-14)
e_fermi = hbar2_m * k_fermi**2 / 2
mu_b = const.physical_constants['Bohr magneton'][0] / MEV   # meV/T

# ---------------- tests: angle dependence by diagonalization -------------
degrees = np.arange(0, 180, 5)
angles = np.radians(degrees)
for a, b in ((0.3, 0.3), (0.3, -0.3), (0.3, 0.11), (0.2, -0.5)):
    gaps = splitting(np.cos(angles), np.sin(angles), a, b)
    # near a zero, the square root amplifies rounding to about 1e-8
    assert np.allclose(gaps, splitting_formula(1, angles, a, b), atol=1e-7)
    strong, weak = (45, 135) if a * b > 0 else (135, 45)
    assert degrees[np.argmax(gaps)] == strong
    assert degrees[np.argmin(gaps)] == weak
    ratio = abs(abs(a) - abs(b)) / (abs(a) + abs(b))
    assert abs(gaps.min() / gaps.max() - ratio) < 1e-7

# ---------------- tests: steady transport equation on a k grid -----------
n_grid = 320
dk = 12 * k_fermi / n_grid
axis = (np.arange(n_grid) - n_grid // 2) * dk
KX, KY = np.meshgrid(axis, axis, indexing='ij')
freq = 2 * np.pi * np.fft.fftfreq(n_grid, dk)
QX, QY = np.meshgrid(freq, freq, indexing='ij')
kinetic = hbar2_m * (KX**2 + KY**2) / 2
kt_test = 0.2 * e_fermi         # smooth Fermi edge for the grid


def steady_state(f_rest, kd):
    """Solve f + kd . grad_k f = f_rest by Fourier transform."""
    return np.fft.ifft2(np.fft.fft2(f_rest)
                        / (1 + 1j * (QX * kd[0] + QY * kd[1]))).real


def average(values, f):
    return np.sum(values * f, axis=(-2, -1)) / np.sum(f)


kd_size = 0.1 * k_fermi
a_big = 0.1 * e_fermi / k_fermi  # strong coupling makes errors visible
for b_big in (a_big, 0.4 * a_big):
    half = splitting(KX, KY, a_big, b_big) / 2
    rest = (expit((e_fermi - kinetic - half) / kt_test)
            + expit((e_fermi - kinetic + half) / kt_test))
    w_grid = so_vector(KX, KY, a_big, b_big)
    for deg in (-45, 20, 45):
        phi = np.radians(deg)
        kd = kd_size * np.array([np.cos(phi), np.sin(phi)])
        mean_w = average(w_grid, steady_state(rest, kd))
        expected = splitting_formula(kd_size, phi, a_big, b_big) / 2
        assert abs(np.hypot(*mean_w) - expected) < 1e-6 * a_big * kd_size
        if b_big == a_big:       # field axis is [1-10]
            assert abs(mean_w[0] + mean_w[1]) < 1e-6 * a_big * kd_size

# equal couplings: conserved spin, and mean velocity from band slopes
_, spinors = np.linalg.eigh((SX - SY) / np.sqrt(2))
probe = spin_hamiltonian(0.31, -0.12, a_big, a_big)
for deg in (-45, 20, 45):
    phi = np.radians(deg)
    kd = kd_size * np.array([np.cos(phi), np.sin(phi)])
    flow, number = np.zeros(2), 0.0
    for chi in spinors.T:
        value = (chi.conj() @ probe @ chi).real
        assert np.allclose(probe @ chi, value * chi, atol=1e-12)

        def band(kx, ky):
            h = spin_hamiltonian(kx, ky, a_big, a_big)
            spin = np.einsum('a,...ab,b->...', chi.conj(), h, chi).real
            return hbar2_m * (kx**2 + ky**2) / 2 + spin

        f = steady_state(expit((e_fermi - band(KX, KY)) / kt_test), kd)
        h = 0.01 * k_fermi
        slope_x = (band(KX + h, KY) - band(KX - h, KY)) / (2 * h)
        slope_y = (band(KX, KY + h) - band(KX, KY - h)) / (2 * h)
        flow += np.array([np.sum(slope_x * f), np.sum(slope_y * f)])
        number += np.sum(f)
    assert np.allclose(flow / number, hbar2_m * kd,
                       atol=1e-6 * hbar2_m * kd_size)

# cubic coupling, and the rms field under drift along the weak diagonal
rest = expit((e_fermi - kinetic) / kt_test)
k2_test = 2 * mean_energy(e_fermi, kt_test) / hbar2_m
g_big = 0.5 * a_big / k_fermi**2
w_cubic = so_vector(KX, KY, a_big, a_big, g_big)
for deg in (-45, 20, 45):
    phi = np.radians(deg)
    kd = kd_size * np.array([np.cos(phi), np.sin(phi)])
    got = average(w_cubic, steady_state(rest, kd))
    want = mean_vector_cubic(kd, a_big, a_big, g_big, k2_test)
    assert np.allclose(got, want, atol=1e-6 * a_big * kd_size)
w2 = np.sum(so_vector(KX, KY, a_big, a_big)**2, axis=0)
kd_weak = kd_size * np.array([1, -1]) / np.sqrt(2)
kd_strong = kd_size * np.array([1, 1]) / np.sqrt(2)
w2_rest = average(w2, rest)
assert abs(average(w2, steady_state(rest, kd_weak)) / w2_rest - 1) < 1e-6
assert average(w2, steady_state(rest, kd_strong)) / w2_rest > 1.01
assert abs(w2_rest / (2 * a_big**2 * k2_test) - 1) < 1e-6

# ---------------- worked example ----------------
mobility, e_field = mobility_cm2 * 1e-4, e_field_vcm * 100
v_drift = mobility * e_field
k_drift = mass * v_drift / const.hbar * 1e-9
tau = mass * mobility / const.e
kt = const.k * temperature / MEV


def drift_k(deg):
    """Electron drift wavevector for current at angle deg from [100]."""
    phi = np.radians(deg)
    return -k_drift * np.array([np.cos(phi), np.sin(phi)])


def field_mt(w):
    return 2e3 * w / (g_factor * mu_b)


def show(label, value, unit, digits=3):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


show("Effective mass", mass_ratio, "m0")
show("g factor", g_factor, "")
show("Rashba alpha", alpha, "meV nm")
show("Dresselhaus beta", beta, "meV nm")
show("Electron density", density_cm2, "cm^-2")
show("Mobility", mobility_cm2, "cm^2/Vs")
show("Well width", width, "nm")
show("Temperature", temperature, "K")
show("Electric field", e_field_vcm, "V/cm")
show("Relaxation time", tau * 1e12, "ps")
show("Drift speed", v_drift * 100, "cm/s")
show("Drift wavevector", k_drift, "1/nm", 4)
show("Fermi wavevector", k_fermi, "1/nm", 4)
show("Fermi energy", e_fermi, "meV")

names = {0: "[100]", 45: "[110]", 90: "[010]", -45: "[1-10]"}
for deg, name in names.items():
    kd = drift_k(deg)
    b_vec = field_mt(so_vector(*kd, alpha, beta))
    split = splitting(*kd, alpha, beta) * 1e3
    along_weak = round((b_vec[0] - b_vec[1]) / np.sqrt(2), 2) + 0.0
    along_strong = round((b_vec[0] + b_vec[1]) / np.sqrt(2), 2) + 0.0
    print(f"Current {name}: splitting {split:.3f} ueV")
    print(f"  B along [1-10] {along_weak:.2f} mT, "
          f"along [110] {along_strong:.2f} mT")

b_max = np.hypot(*field_mt(so_vector(*drift_k(45), alpha, beta)))
assert abs(b_max / (4e3 * alpha * k_drift / (abs(g_factor) * mu_b)) - 1) < 1e-10
b_rashba = np.hypot(*field_mt(so_vector(*drift_k(45), alpha, 0)))
show("Field for Rashba alone, any direction", b_rashba, "mT")
b_tilt = np.hypot(*field_mt(so_vector(*drift_k(-44), alpha, beta)))
show("Field, current 1 degree off [1-10]", b_tilt, "mT")
b_miss = np.hypot(*field_mt(so_vector(*drift_k(-45), 1.05 * alpha, beta)))
show("Field for [1-10] current, alpha 5% too big", b_miss, "mT")

# effects left out of the linear model, estimated for hard walls
# The cubic reduction, retuning and heating values are for the average over
# all electrons. For a small spin polarization at the Fermi edge the
# reduction of beta is about twice as large, so the zero lies elsewhere.
kz2 = (np.pi / width)**2         # hard-wall ground state
gamma = beta / kz2
mu = kt * np.log(np.expm1(e_fermi / kt))
energy_cold = mean_energy(mu, kt)
k2 = 2 * energy_cold / hbar2_m
beta_cubic = gamma * k2 / 2
show("Rms splitting of single electrons",
     4e3 * alpha * np.sqrt(k2 / 2), "ueV")
show("Cubic coupling gamma", gamma, "meV nm^3")
show("Cubic reduction of beta", beta_cubic, "meV nm")
kd = drift_k(-45)
b_cubic = np.hypot(*field_mt(mean_vector_cubic(kd, alpha, beta, gamma, k2)))
show("Cubic residual field, [1-10] current", b_cubic, "mT")
alpha_new = beta - beta_cubic
show("Retuned alpha", alpha_new, "meV nm", 4)
b_new = np.hypot(*field_mt(mean_vector_cubic(kd, alpha_new, beta, gamma, k2)))
show("Residual field at unrounded retuned alpha", b_new * 1e3, "uT", 2)
b_top = np.hypot(*field_mt(mean_vector_cubic(drift_k(45), alpha_new, beta,
                                           gamma, k2)))
show("Field for [110] current after retuning", b_top, "mT")

gain = e_field * v_drift * energy_time * 1e3      # meV per electron


def excess(kt_hot):
    mu_hot = kt_hot * np.log(np.expm1(e_fermi / kt_hot))
    return mean_energy(mu_hot, kt_hot) - energy_cold - gain


kt_hot = brentq(excess, kt, e_fermi)
k2_hot = 2 * (energy_cold + gain) / hbar2_m
b_hot = np.hypot(*field_mt(mean_vector_cubic(kd, alpha_new, beta, gamma,
                                           k2_hot)))
show("Assumed energy-relaxation time", energy_time * 1e9, "ns")
show("Heated electron temperature", kt_hot * MEV / const.k, "K", 2)
show("Residual field after heating", b_hot * 1e3, "uT", 2)
show("Second subband above first, hard walls", 1.5 * hbar2_m * kz2, "meV")
show("Assumed rough band gap", gap / 1e3, "eV", 2)
show("Nonparabolicity, energy over gap",
     100 * (hbar2_m * kz2 / 2 + e_fermi) / gap, "%", 2)
show("Level broadening hbar/tau", const.hbar / tau / MEV * 1e3, "ueV")
show("Thermal energy kT", kt * 1e3, "ueV")
sheet_current = density_cm2 * 1e4 * const.e * v_drift
show("Sheet current", sheet_current * 10, "uA/cm * 1e3", 3)
show("Magnetic field of the current",
     const.mu_0 * sheet_current / 2 * 1e6, "uT", 2)
print("no test failed")
```

Printed output:

```
Effective mass: 0.067 m0
g factor: -0.4
Rashba alpha: 0.3 meV nm
Dresselhaus beta: 0.3 meV nm
Electron density: 2e+11 cm^-2
Mobility: 1e+05 cm^2/Vs
Well width: 15 nm
Temperature: 4 K
Electric field: 1 V/cm
Relaxation time: 3.81 ps
Drift speed: 1e+05 cm/s
Drift wavevector: 0.0005787 1/nm
Fermi wavevector: 0.1121 1/nm
Fermi energy: 7.15 meV
Current [100]: splitting 0.491 ueV
  B along [1-10] 21.21 mT, along [110] 0.00 mT
Current [110]: splitting 0.694 ueV
  B along [1-10] 30.00 mT, along [110] 0.00 mT
Current [010]: splitting 0.491 ueV
  B along [1-10] 21.21 mT, along [110] 0.00 mT
Current [1-10]: splitting 0.000 ueV
  B along [1-10] 0.00 mT, along [110] 0.00 mT
Field for Rashba alone, any direction: 15 mT
Field, current 1 degree off [1-10]: 0.523 mT
Field for [1-10] current, alpha 5% too big: 0.75 mT
Rms splitting of single electrons: 67.5 ueV
Cubic coupling gamma: 6.84 meV nm^3
Cubic reduction of beta: 0.0217 meV nm
Cubic residual field, [1-10] current: 1.08 mT
Retuned alpha: 0.2783 meV nm
Residual field at unrounded retuned alpha: 0.34 uT
Field for [110] current after retuning: 27.8 mT
Assumed energy-relaxation time: 1 ns
Heated electron temperature: 8.6 K
Residual field after heating: 30 uT
Second subband above first, hard walls: 74.8 meV
Assumed rough band gap: 1.5 eV
Nonparabolicity, energy over gap: 2.1 %
Level broadening hbar/tau: 173 ueV
Thermal energy kT: 345 ueV
Sheet current: 3.2 uA/cm * 1e3
Magnetic field of the current: 0.2 uT
no test failed
```
